# Phase-controlled motifs in three-exposure interference lithography, compared with coherent three-beam exposure: verification in Python

```python
"""
Result under test: three successive fringe exposures at 0, 60, 120 degrees give
  dose = D0*(3 + V*f),  f = sum_j cos(G_j.r + phi_j),
whose motif (pattern up to translation) is set by Phi = phi1 - phi2 + phi3.
In one coherent three-beam exposure the beam phases psi_j only translate the
pattern; there Phi is fixed by the polarization vectors e_j.
Symbols: p period, K = 2 pi/p, G_j fringe vectors, q = (G1, -G2, G3) closed triad,
V visibility, D0 mean dose per exposure, t threshold value of f.
Positive resist: places with f > t are cleared. Lengths in nm unless named.
"""
import numpy as np
from scipy import ndimage
from scipy.integrate import cumulative_trapezoid, solve_ivp
from scipy.optimize import fsolve
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components

rng = np.random.default_rng(7)

# ---------------- chosen inputs (rough typical values) ----------------
wavelength = 364.0
p = 400.0
D0 = 35.0                 # mJ/cm2 at resist bottom, mean of one exposure
threshold = 105.0         # mJ/cm2
V_optical = 0.95
blur = 20.0               # standard deviation of Gaussian blur
thickness = 0.200         # um
dill_A, dill_B, dill_C = 0.8, 0.05, 0.015   # 1/um, 1/um, cm2/mJ
reflectance = 0.005
rotation_error = np.radians(0.01)
field_size = 10e6         # 10 mm in nm

K = 2*np.pi/p
V = V_optical*np.exp(-(K*blur)**2/2)


def directions(degrees):
    a = np.radians(degrees)
    return np.stack([np.cos(a), np.sin(a)], axis=1)


G = K*directions([0, 60, 120])
q = G*np.array([1, -1, 1])[:, None]
assert np.allclose(q.sum(axis=0), 0, atol=1e-14)


def cell_grid(triad, n):
    """Lattice vectors (columns) and an n x n grid covering one cell."""
    cell = 2*np.pi*np.linalg.inv(triad[:2])
    u, v = np.meshgrid(np.arange(n)/n, np.arange(n)/n, indexing="ij")
    return cell, np.tensordot(cell, np.stack([u, v]), axes=1)


def fringe_sum(phases, r, vectors=G):
    return sum(np.cos(np.tensordot(g, r, axes=1) + f)
               for g, f in zip(vectors, phases))


def measured_phi(pattern, r, triad):
    """Phase of the product of the three Fourier coefficients."""
    c = [np.mean(pattern*np.exp(-1j*np.tensordot(g, r, axes=1))) for g in triad]
    return np.angle(c[0]*c[1]*c[2])


def gap(a, b):
    return abs(np.angle(np.exp(1j*(a - b))))


def random_phases(phi):
    a, b = rng.uniform(0, 2*np.pi, 2)
    return np.array([a, b, phi - a + b])


def degrees360(x):
    return round(float(np.degrees(x)), 3) % 360


cell, r = cell_grid(q, 96)
cell_area = abs(np.linalg.det(cell))
lattice_constant = np.linalg.norm(cell[:, 0])
assert np.isclose(lattice_constant, 2*p/np.sqrt(3))

# ---------------- invariance, canonical form, moments ----------------
for phi in (0.0, 0.7, 1.9, np.pi, 4.4):
    phases = random_phases(phi)
    f = fringe_sum(phases, r)
    assert gap(measured_phi(f, r, q), phi) < 1e-9
    beta = phases*np.array([1, -1, 1])
    d = np.linalg.solve(q[:2], beta[:2] - phi/3)
    canonical = fringe_sum([phi/3]*3, r + d[:, None, None], q)
    assert np.allclose(f, canonical, atol=1e-9)
    inverted = fringe_sum([-phi/3]*3, -r, q)
    assert np.allclose(inverted, fringe_sum([phi/3]*3, r, q), atol=1e-9)
    assert abs(np.mean(f**2) - 1.5) < 1e-9
    assert abs(np.mean(f**3) - 1.5*np.cos(phi)) < 1e-9

# ---------------- stationary points by root search ----------------


def stationary_points(phases):
    """All stationary points in a cell: lists of maxima, minima, saddles."""
    def value(s):
        return np.sum(np.cos(G @ (s*p) + phases))

    def gradient(s):
        return -(G/K).T @ np.sin(G @ (s*p) + phases)

    found, maxima, minima, saddles = [], [], [], []
    for i in range(15):
        for j in range(15):
            start = cell @ np.array([i/15, j/15])/p
            s = fsolve(gradient, start, xtol=1e-11, full_output=True)[0]
            if np.linalg.norm(gradient(s)) > 1e-7:
                continue
            w = q[:2] @ (s*p)/(2*np.pi)
            if any(np.max(np.abs(w - o - np.round(w - o))) < 1e-3 for o in found):
                continue
            found.append(w)
            h = 1e-3
            ex, ey = np.array([h, 0]), np.array([0, h])
            fxx = (value(s+ex) - 2*value(s) + value(s-ex))/h**2
            fyy = (value(s+ey) - 2*value(s) + value(s-ey))/h**2
            fxy = (value(s+ex+ey) - value(s+ex-ey)
                   - value(s-ex+ey) + value(s-ex-ey))/(4*h**2)
            if fxx*fyy - fxy**2 < 0:
                saddles.append(value(s))
            elif fxx < 0:
                maxima.append(value(s))
            else:
                minima.append(value(s))
    return maxima, minima, saddles


def extrema_formula(phi):
    return np.sort(3*np.cos((phi + 2*np.pi*np.arange(3))/3))


for phi in (0.3, 1.0, 2.2, np.pi):
    maxima, minima, saddles = stationary_points(random_phases(phi))
    assert len(maxima) == (1 if np.cos(phi) > 0 else 2)
    assert len(minima) == 3 - len(maxima) and len(saddles) == 3
    assert np.allclose(np.sort(maxima + minima), extrema_formula(phi), atol=1e-6)
    assert np.allclose(saddles, -np.cos(phi), atol=1e-6)

# ---------------- connectivity of the developed pattern ----------------


def features(mask):
    """Number of separate features per cell, and whether they form a network."""
    lab, n = ndimage.label(mask)
    a = np.concatenate([lab[0], lab[:, 0]])
    b = np.concatenate([lab[-1], lab[:, -1]])
    both = (a > 0) & (b > 0)
    links = coo_matrix((np.ones(both.sum()), (a[both]-1, b[both]-1)), shape=(n, n))
    count = connected_components(links, directed=False)[0]
    tiled = ndimage.label(np.tile(mask, (3, 3)))[0]
    network = np.bincount(tiled.ravel())[1:].max() > mask.size
    return int(count), bool(network)


for phi in (0.0, 0.6, 1.0, 2.2, np.pi):
    f = fringe_sum(random_phases(phi), r)
    for offset in (-0.05, 0.05):
        t = -np.cos(phi) + offset
        assert features(f > t)[1] == (offset < 0)
        assert features(f < t)[1] == (offset > 0)

f_zero = fringe_sum(random_phases(0.0), r)
f_pi = fringe_sum(random_phases(np.pi), r)
holes = features(f_zero > 0)
pillars = features(f_pi < 0)
double_holes = features(f_pi > 1.2)
assert holes == (1, False) and pillars == (1, False)
assert double_holes == (2, False)

# straight-line contours at Phi = 90 degrees
phases = random_phases(np.pi/2)
beta = phases*np.array([1, -1, 1])
chi = [np.tensordot(g, r, axes=1) + b + np.pi/2 for g, b in zip(q, beta)]
product = 4*np.sin(chi[0]/2)*np.sin(chi[1]/2)*np.sin(chi[2]/2)
assert np.allclose(fringe_sum(phases, r), product, atol=1e-9)

# dose window in which holes (Phi=0) and pillars (Phi=180) both stay isolated
window = (3/(3 + V), 3/(3 - V))


def both_isolated(scale):
    cleared_zero = scale*D0*(3 + V*f_zero) > threshold
    cleared_pi = scale*D0*(3 + V*f_pi) > threshold
    return not features(cleared_zero)[1] and not features(~cleared_pi)[1]


assert both_isolated(window[0]*1.03) and both_isolated(window[1]*0.97)
assert not both_isolated(window[0]*0.97) and not both_isolated(window[1]*1.03)

# cleared fractions at the nominal threshold (f = 0)
fine = cell_grid(q, 700)[1]
fraction = {deg: float(np.mean(fringe_sum(random_phases(np.radians(deg)), fine) > 0))
            for deg in (0, 90, 180)}
assert abs(fraction[0] + fraction[180] - 1) < 2e-3   # pixel counting error
assert abs(fraction[90] - 0.5) < 4e-3                # straight edges on a grid
hole_diameter = np.sqrt(4*fraction[0]*cell_area/np.pi)
pillar_diameter = np.sqrt(4*(1 - fraction[180])*cell_area/np.pi)

# ---------------- turning the substrate about an axis ----------------


def turned_exposures(step_degrees, displacement):
    """Fixed laboratory fringes; substrate turned about an arbitrary axis."""
    axis = np.array([731.0, -258.0])
    total = 0
    for n in range(3):
        a = np.radians(n*step_degrees)
        back = np.array([[np.cos(a), np.sin(a)], [-np.sin(a), np.cos(a)]])
        lab = np.tensordot(back, r - axis[:, None, None], axes=1)
        total = total + np.cos(K*(lab[0] + displacement))
    return total


for displacement in (0.0, 23.0, 110.0):
    assert gap(measured_phi(turned_exposures(60, displacement), r, q),
               K*displacement) < 1e-9
    assert gap(measured_phi(turned_exposures(120, displacement), r, q),
               3*K*displacement) < 1e-9
flip_60, flip_120 = np.pi/K, np.pi/(3*K)
assert features(turned_exposures(60, flip_60) < 0) == (1, False)
assert features(turned_exposures(120, flip_120) < 0) == (1, False)

# ---------------- one coherent three-beam exposure ----------------
half_angle_two = np.arcsin(wavelength/(2*p))
polar = np.arcsin(wavelength/(np.sqrt(3)*p))
azimuth = np.radians([0, 120, 240])


def beams(theta):
    flat = np.stack([np.cos(azimuth), np.sin(azimuth)], axis=1)
    unit = np.column_stack([np.sin(theta)*flat, -np.cos(theta)*np.ones(3)])
    te = np.column_stack([-np.sin(azimuth), np.cos(azimuth), np.zeros(3)])
    tm = np.column_stack([np.cos(theta)*flat, np.sin(theta)*np.ones(3)])
    return unit, te, tm


def intensity(e, k, psi, points):
    field = sum(e[j][:, None, None]
                * np.exp(1j*(np.tensordot(k[j], points, axes=1) + psi[j]))
                for j in range(3))
    return np.sum(np.abs(field)**2, axis=0)


def coherent_phi(e, theta):
    """Measure Phi for random beam phases; test formula and translation."""
    k = 2*np.pi/wavelength*beams(theta)[0][:, :2]
    triad = k - np.roll(k, -1, axis=0)
    points = cell_grid(triad, 32)[1]
    inner = [np.vdot(e[(j+1) % 3], e[j]) for j in range(3)]
    formula = np.angle(inner[0]*inner[1]*inner[2])
    reference = None
    for _ in range(3):
        psi = rng.uniform(0, 2*np.pi, 3)
        pattern = intensity(e, k, psi, points)
        reference = measured_phi(pattern, points, triad)
        assert gap(reference, formula) < 1e-8
        d = np.linalg.solve(triad[:2], [psi[0]-psi[1], psi[1]-psi[2]])
        moved = intensity(e, k, np.zeros(3), points + d[:, None, None])
        assert np.allclose(pattern, moved, atol=1e-9)
    return reference


unit, te, tm = beams(polar)
k_flat = 2*np.pi/wavelength*unit[:, :2]
assert np.isclose(np.linalg.norm(k_flat[0] - k_flat[1]), K)
common = np.array([1.0, 0, 0]) - unit[:, :1]*unit
common = common/np.linalg.norm(common, axis=1)[:, None]
phi_te = coherent_phi(te, polar)
phi_tm = coherent_phi(tm, polar)
phi_circular = coherent_phi((te + 1j*tm)/np.sqrt(2), polar)
phi_common = coherent_phi(common, polar)
mix = rng.normal(size=(3, 2)) + 1j*rng.normal(size=(3, 2))
coherent_phi(mix[:, :1]*te + mix[:, 1:]*tm, polar)
assert gap(phi_te, np.pi) < 1e-8 and gap(phi_common, 0) < 1e-8
tm_switch = np.arctan(np.sqrt(0.5))       # TM motif changes at this polar angle
for theta, expected in ((tm_switch - 0.05, np.pi), (tm_switch + 0.05, 0.0)):
    assert gap(coherent_phi(beams(theta)[2], theta), expected) < 1e-7

# ---------------- neglected effects ----------------
# blur: Gaussian average by quadrature against the damping factor
nodes, weights = np.polynomial.hermite_e.hermegauss(30)
weights = weights/weights.sum()
phases = random_phases(0.9)
place = np.array([57.0, 141.0])
averaged = sum(wx*wy*np.sum(np.cos(G @ (place + blur*np.array([x, y])) + phases))
               for x, wx in zip(nodes, weights) for y, wy in zip(nodes, weights))
sharp = np.sum(np.cos(G @ place + phases))
assert np.isclose(averaged, sharp*V/V_optical, atol=1e-10)

# rotation error of the third exposure: Phi drifts across the sample
G_wrong = G.copy()
G_wrong[2] = K*directions([120 + np.degrees(rotation_error)])[0]
closure_error = G_wrong[2] - G[2]
cycle = p/(2*np.sin(rotation_error/2))
along = closure_error/np.linalg.norm(closure_error)
for part in (0.0, 0.25, 0.5):
    patch = r + (part*cycle*along)[:, None, None]
    pattern = fringe_sum([0, 0, 0], patch, G_wrong)
    # tolerance: Phi itself varies by about 1e-3 inside one cell
    assert gap(measured_phi(pattern, patch, q), 2*np.pi*part) < 5e-3
far = r + (0.5*cycle*along)[:, None, None]
assert features(fringe_sum([0, 0, 0], far, G_wrong) < 0) == (1, False)
allowed_error = np.radians(30)/(K*field_size)

# bleaching, for vertical light paths only: time stepping in two orders
# against the total-dose equation


def stepped_bottom_dose(surface_doses, steps=1500, layers=40):
    inhibitor = np.ones(layers + 1)
    total = 0.0
    for dose in surface_doses:
        for _ in range(steps):
            depth = cumulative_trapezoid(dill_A*inhibitor + dill_B,
                                         dx=thickness/layers, initial=0)
            received = dose/steps*np.exp(-depth)
            total += received[-1]
            inhibitor = inhibitor*np.exp(-dill_C*received)
    return total


def dose_slope(z, E):
    return -(dill_A*(1 - np.exp(-dill_C*E))/dill_C + dill_B*E)


surface = [10.0, 60.0, 35.0]
predicted = solve_ivp(dose_slope, (0, thickness), [sum(surface)],
                      rtol=1e-9, atol=1e-9).y[0, -1]
order_one = stepped_bottom_dose(surface)
order_two = stepped_bottom_dose(surface[::-1])
# tolerance: first-order time stepping
assert abs(order_one/predicted - 1) < 5e-4
assert abs(order_two/predicted - 1) < 5e-4
top_dose = solve_ivp(dose_slope, (thickness, 0), [3*D0],
                     rtol=1e-9, atol=1e-9).y[0, -1]
top_ratio = top_dose/(3*D0)

# reflection: four TE plane waves; lateral profile must not depend on height
kz = 2*np.pi/wavelength*np.cos(half_angle_two)
x = np.linspace(0, p, 41)[:, None]
z = np.linspace(0, np.pi/kz, 401)[None, :]
root_R = np.sqrt(reflectance)
incident = sum(np.exp(1j*(s*K*x/2 - kz*z)) for s in (1, -1))
reflected = sum(root_R*np.exp(1j*(s*K*x/2 + kz*z)) for s in (1, -1))
with_mirror = np.abs(incident + reflected)**2
profile = with_mirror/with_mirror[0]
assert np.allclose(profile, profile[:, :1], atol=1e-10)
factor = with_mirror[0]/np.abs(incident[0])**2
swing = ((1 - root_R)**2, (1 + root_R)**2)
assert np.isclose(factor.min(), swing[0], atol=1e-4)
assert np.isclose(factor.max(), swing[1], atol=1e-4)
lowest, highest = swing[0], swing[1]*top_ratio
assert window[0] < lowest and highest < window[1]

# ---------------- printed numbers ----------------
print(f"wavelength: {wavelength:.0f} nm; fringe period: {p:.0f} nm")
print(f"two-beam half-angle in air: {np.degrees(half_angle_two):.2f} deg")
print(f"lattice constant: {lattice_constant:.1f} nm")
print(f"cell area: {cell_area:.0f} nm2")
print(f"mean dose per exposure (bottom): {D0:.1f} mJ/cm2")
print(f"threshold dose: {threshold:.1f} mJ/cm2")
print(f"optical visibility: {V_optical:.3f}; blur: {blur:.0f} nm")
print(f"blur factor: {V/V_optical:.4f}; visibility after blur: {V:.4f}")
for deg in (0, 90, 180):
    phi = np.radians(deg)
    fe = extrema_formula(phi)
    de = D0*(3 + V*fe)
    saddle = -np.cos(phi) + 0.0
    print(f"Phi={deg} deg: f at threefold centres: " + ", ".join(f"{v+0.0:.3f}" for v in np.round(fe, 9)))
    print(f"Phi={deg} deg: dose at threefold centres: " + ", ".join(f"{v:.1f}" for v in de) + " mJ/cm2")
    print(f"Phi={deg} deg: saddle f: {round(saddle, 9)+0.0:.3f}; dose: {D0*(3+V*saddle):.1f} mJ/cm2")
    print(f"Phi={deg} deg: cleared area fraction: {fraction[deg]:.3f}")
print(f"holes per cell at Phi=0, f>0: {holes[0]}")
print(f"pillars per cell at Phi=180 deg, f<0: {pillars[0]}")
print(f"holes per cell at Phi=180 deg, f>1.2: {double_holes[0]}")
print(f"equal-area hole diameter, Phi=0: {hole_diameter:.0f} nm")
print(f"equal-area pillar diameter, Phi=180 deg: {pillar_diameter:.0f} nm")
print(f"axis displacement from hole motif to fully complementary pillar motif, 60-deg steps: {flip_60:.1f} nm")
print(f"same, 120-deg steps: {flip_120:.1f} nm")
print(f"coherent three-beam polar angle in air: {np.degrees(polar):.2f} deg")
print(f"coherent Phi, TE: {degrees360(phi_te):.1f} deg")
print(f"coherent Phi, TM: {degrees360(phi_tm):.1f} deg")
print(f"coherent Phi, circular, fields in air: {degrees360(phi_circular):.1f} deg")
print(f"coherent Phi, common linear: {degrees360(phi_common):.1f} deg")
print(f"polar angle inside the medium where TM motif switches: {np.degrees(tm_switch):.2f} deg")
print(f"dose-factor window for both motifs: {window[0]:.3f} to {window[1]:.3f}")
print(f"substrate reflectance: {100*reflectance:.1f} %")
print(f"standing-wave dose factor: {swing[0]:.3f} to {swing[1]:.3f}")
print(f"resist thickness: {1000*thickness:.0f} nm")
print(f"Dill A, B: {dill_A:.2f}, {dill_B:.2f} 1/um; C: {dill_C:.3f} cm2/mJ")
print(f"top-to-bottom dose ratio where bottom dose equals threshold: {top_ratio:.3f}")
print(f"combined dose-factor range with this ratio: {lowest:.3f} to {highest:.3f}")
print(f"order test, surface doses: {surface} mJ/cm2")
print(f"bottom dose, two orders: {order_one:.2f}, {order_two:.2f} mJ/cm2")
print(f"bottom dose, total-dose equation: {predicted:.2f} mJ/cm2")
print(f"rotation error: {np.degrees(rotation_error):.3f} deg")
print(f"motif cycle length across sample: {cycle/1e6:.2f} mm")
print(f"field size: {field_size/1e6:.0f} mm")
print(f"rotation error for 30-deg drift of Phi over field: {1e6*allowed_error:.2f} urad")
print("finished without a failed check")
```

Running it gives:

```
wavelength: 364 nm; fringe period: 400 nm
two-beam half-angle in air: 27.06 deg
lattice constant: 461.9 nm
cell area: 184752 nm2
mean dose per exposure (bottom): 35.0 mJ/cm2
threshold dose: 105.0 mJ/cm2
optical visibility: 0.950; blur: 20 nm
blur factor: 0.9518; visibility after blur: 0.9043
Phi=0 deg: f at threefold centres: -1.500, -1.500, 3.000
Phi=0 deg: dose at threefold centres: 57.5, 57.5, 199.9 mJ/cm2
Phi=0 deg: saddle f: -1.000; dose: 73.4 mJ/cm2
Phi=0 deg: cleared area fraction: 0.399
Phi=90 deg: f at threefold centres: -2.598, 0.000, 2.598
Phi=90 deg: dose at threefold centres: 22.8, 105.0, 187.2 mJ/cm2
Phi=90 deg: saddle f: 0.000; dose: 105.0 mJ/cm2
Phi=90 deg: cleared area fraction: 0.499
Phi=180 deg: f at threefold centres: -3.000, 1.500, 1.500
Phi=180 deg: dose at threefold centres: 10.1, 152.5, 152.5 mJ/cm2
Phi=180 deg: saddle f: 1.000; dose: 136.6 mJ/cm2
Phi=180 deg: cleared area fraction: 0.601
holes per cell at Phi=0, f>0: 1
pillars per cell at Phi=180 deg, f<0: 1
holes per cell at Phi=180 deg, f>1.2: 2
equal-area hole diameter, Phi=0: 306 nm
equal-area pillar diameter, Phi=180 deg: 306 nm
axis displacement from hole motif to fully complementary pillar motif, 60-deg steps: 200.0 nm
same, 120-deg steps: 66.7 nm
coherent three-beam polar angle in air: 31.69 deg
coherent Phi, TE: 180.0 deg
coherent Phi, TM: 180.0 deg
coherent Phi, circular, fields in air: 25.0 deg
coherent Phi, common linear: 0.0 deg
polar angle inside the medium where TM motif switches: 35.26 deg
dose-factor window for both motifs: 0.768 to 1.431
substrate reflectance: 0.5 %
standing-wave dose factor: 0.864 to 1.146
resist thickness: 200 nm
Dill A, B: 0.80, 0.05 1/um; C: 0.015 cm2/mJ
top-to-bottom dose ratio where bottom dose equals threshold: 1.092
combined dose-factor range with this ratio: 0.864 to 1.252
order test, surface doses: [10.0, 60.0, 35.0] mJ/cm2
bottom dose, two orders: 95.70, 95.70 mJ/cm2
bottom dose, total-dose equation: 95.70 mJ/cm2
rotation error: 0.010 deg
motif cycle length across sample: 2.29 mm
field size: 10 mm
rotation error for 30-deg drift of Phi over field: 3.33 urad
finished without a failed check
```
